**Thermal contraction along one axis of a hexagonal crystal with positive Gruneisen parameters**

The program tests the first-order law α_a = (C_V/V)(C33γ_a − C13γ_c)/D and α_c = (C_V/V)[(C11+C12)γ_c − 2C13γ_a]/D, with D = C33(C11+C12) − 2C13². Here α_a and α_c are the expansion coefficients in the basal plane and along the hexagonal axis, γ_a and γ_c are heat-capacity-averaged directional Gruneisen parameters, C_V/V is the heat capacity per volume, and the C's are elastic constants. It minimizes a quasi-harmonic free energy over six strains and asserts that the resulting expansion at 30 K agrees with the law within 2%. It also asserts that clamping the c axis, or setting C13 to zero, removes the basal contraction, and that the expansion equals the change of entropy with tension. On 20,000 random stable crystals with positive Gruneisen parameters it asserts the contraction thresholds and finds no case in which both axes contract. For the model parameters, in the rough regime of zinc, the output shows α_a = −4.5 × 10⁻⁶ K⁻¹ and α_c = 30.5 × 10⁻⁶ K⁻¹ at 30 K, with α_a changing sign at 66 K. Debye bands, a softer C33, a lower soft-mode frequency and free-electron thermal stress, each applied singly, change the size of the contraction at 30 K but not its sign.

## Check in Python

```python
"""
Result under test: thermal expansion of a stress-free hexagonal crystal,
  alpha_a = (Cv/V) * (C33*gamma_a - C13*gamma_c) / D
  alpha_c = (Cv/V) * ((C11+C12)*gamma_c - 2*C13*gamma_a) / D
  D = C33*(C11+C12) - 2*C13**2
so one of them can be negative although gamma_a and gamma_c are positive.
gamma_a, gamma_c: heat-capacity averages of -d ln(frequency)/d(strain) for
strain along one axis, other strains fixed. Cv/V: heat capacity per volume.
C11, C12, C13, C33, C44: elastic constants of the zero-temperature state.
The independent road is a numerical minimization of the free energy density
over six strains (Voigt order xx, yy, zz, yz, xz, xy; engineering shears).
Stress and energy density are in GPa, phonon quanta in meV, temperature in K.
"""
import numpy as np
from scipy.constants import k, e, hbar, m_e
from scipy.integrate import quad
from scipy.optimize import brentq

C11, C12, C13, C33, C44 = 165.0, 30.0, 50.0, 60.0, 40.0
ATOM_VOLUME = 15.0e-30                       # m^3
K_MEV = k / e * 1e3                          # Boltzmann constant, meV/K
K_DENSITY = k / ATOM_VOLUME * 1e-9           # k per atomic volume, GPa/K

# Two groups of modes per atom: soft and hard
QUANTA = np.array([8.0, 20.0])
COUNTS = np.array([1.0, 2.0])
GAMMA_A = np.array([1.2, 2.5])
GAMMA_C = np.array([3.0, 1.3])
PLANE_SPLIT = np.array([0.6, 0.8])           # in-plane anisotropy of one mode


def elastic_matrix(c13=C13):
    matrix = np.diag([C11, C11, C33, C44, C44, (C11 - C12) / 2])
    matrix[0, 1] = matrix[1, 0] = C12
    matrix[0, 2] = matrix[2, 0] = matrix[1, 2] = matrix[2, 1] = c13
    return matrix


ELASTIC = elastic_matrix()

# Each mode has partners turned in the plane by 60 and 120 degrees
mode_quanta, mode_weights, mode_gammas = [], [], []
for quantum, count, g_a, g_c, split in zip(QUANTA, COUNTS, GAMMA_A,
                                           GAMMA_C, PLANE_SPLIT):
    for angle in np.radians([0.0, 60.0, 120.0]):
        mode_quanta.append(quantum)
        mode_weights.append(count / 3)
        mode_gammas.append([g_a + split * np.cos(2 * angle),
                            g_a - split * np.cos(2 * angle),
                            g_c, 0.0, 0.0, split * np.sin(2 * angle)])
mode_quanta = np.array(mode_quanta)
mode_weights = np.array(mode_weights)
mode_gammas = np.array(mode_gammas)
smallest_gamma = min(np.min(GAMMA_A - PLANE_SPLIT), np.min(GAMMA_C))
assert smallest_gamma > 0


def free_energy(strain, temp, elastic=ELASTIC):
    quanta = mode_quanta * np.exp(-mode_gammas @ strain)
    thermal = np.sum(mode_weights * np.log(1 - np.exp(-quanta / (K_MEV * temp))))
    return 0.5 * strain @ elastic @ strain + K_DENSITY * temp * thermal


def gradient(strain, temp, elastic=ELASTIC):
    """Strain derivative of the free energy by the complex-step method."""
    step = 1e-20
    result = np.zeros(6)
    for j in range(6):
        shifted = strain.astype(complex)
        shifted[j] += 1j * step
        result[j] = free_energy(shifted, temp, elastic).imag / step
    return result


def equilibrium(temp, elastic=ELASTIC, clamp_c=False, c_strain=0.0, stress=None):
    stress = np.zeros(6) if stress is None else stress
    free = [0, 1, 3, 4, 5] if clamp_c else list(range(6))
    strain = np.zeros(6)
    if clamp_c:
        strain[2] = c_strain
    block = elastic[np.ix_(free, free)]
    for _ in range(200):
        change = np.linalg.solve(block, (gradient(strain, temp, elastic) - stress)[free])
        strain[free] -= change
        if np.max(np.abs(change)) < 1e-15:
            return strain
    raise RuntimeError("strain iteration did not converge")


def expansion(temp, **options):
    step = 0.01
    return (equilibrium(temp + step, **options)
            - equilibrium(temp - step, **options)) / (2 * step)


def einstein_heat(x):
    return (x / 2 / np.sinh(x / 2)) ** 2


def debye_heat(x):
    """Debye band with the same root-mean-square frequency as the sharp mode."""
    tops = np.atleast_1d(x) * np.sqrt(5 / 3)
    return np.array([3 / top**3 * quad(lambda y: y**2 * einstein_heat(y), 0, top)[0]
                     for top in tops])


def thermal_stress_rates(temp, heat=einstein_heat, quanta=QUANTA):
    """Heat capacity per volume and its products with gamma_a, gamma_c (GPa/K)."""
    heats = K_DENSITY * COUNTS * heat(quanta / (K_MEV * temp))
    return heats.sum(), heats @ GAMMA_A, heats @ GAMMA_C


def hexagonal_law(rate_a, rate_c, c33=C33):
    det = c33 * (C11 + C12) - 2 * C13**2
    return np.array([(c33 * rate_a - C13 * rate_c) / det,
                     ((C11 + C12) * rate_c - 2 * C13 * rate_a) / det])


def first_order(temp, heat=einstein_heat, quanta=QUANTA, c33=C33):
    return hexagonal_law(*thermal_stress_rates(temp, heat, quanta)[1:], c33=c33)


T0 = 30.0
full = expansion(T0)
law = first_order(T0)

# Symmetry: equal expansion in the plane and no shear, despite anisotropic modes
assert abs(full[0] - full[1]) < 1e-11 and np.max(np.abs(full[3:])) < 1e-11

# Exact relation with the isothermal elastic matrix at the equilibrium strain
for temp in (T0, 300.0):
    state = equilibrium(temp)
    d = 1e-4
    isothermal = np.array([(gradient(state + d * axis, temp)
                            - gradient(state - d * axis, temp)) / (2 * d)
                           for axis in np.eye(6)])
    x_state = mode_quanta * np.exp(-mode_gammas @ state) / (K_MEV * temp)
    drive = K_DENSITY * (mode_weights * einstein_heat(x_state)) @ mode_gammas
    assert np.allclose(np.linalg.solve(isothermal, drive), expansion(temp),
                       rtol=1e-5, atol=1e-11)

# First-order law; its remainder is of the order of the thermal strain effects
assert np.allclose(law, full[[0, 2]], rtol=0.02)
assert full[0] < 0 < full[2]

# Cause: clamping c, or removing the elastic coupling, removes the contraction
heat_density, rate_a, rate_c = thermal_stress_rates(T0)
clamped = expansion(T0, clamp_c=True)[0]
clamped_law = rate_a / (C11 + C12)
assert clamped > 0 and abs(clamped / clamped_law - 1) < 0.02
uncoupled = expansion(T0, elastic=elastic_matrix(0.0))
assert uncoupled[0] > 0 and uncoupled[2] > 0

# Elastic pull: impose a strain along c at fixed temperature
pull = (equilibrium(T0, clamp_c=True, c_strain=1e-4)[0]
        - equilibrium(T0, clamp_c=True, c_strain=-1e-4)[0]) / 2e-4
pull_law = -C13 / (C11 + C12)
assert abs(pull / pull_law - 1) < 0.02


# Entropy change under tension along one basal axis equals the expansion
def entropy(strain, temp):
    return -free_energy(strain, temp + 1e-20j).imag / 1e-20


tension = np.array([0.01, 0, 0, 0, 0, 0])
stretched = equilibrium(T0, stress=tension)
squeezed = equilibrium(T0, stress=-tension)
entropy_slope = (entropy(stretched, T0) - entropy(squeezed, T0)) / 0.02
assert abs(entropy_slope / full[0] - 1) < 1e-3
assert stretched[0] > squeezed[0] and stretched[2] < squeezed[2]

# Thresholds and bounds on random stable crystals with positive parameters
rng = np.random.default_rng(7)
stable = a_contracts = c_contracts = both_contract = 0
while stable < 20000:
    c11, c33 = rng.uniform(20, 300, 2)
    c12 = rng.uniform(-1, 1) * c11
    c13 = rng.uniform(-1, 1) * 300
    block = np.array([[c11, c12, c13], [c12, c11, c13], [c13, c13, c33]])
    if np.linalg.eigvalsh(block)[0] < 0.5:
        continue
    stable += 1
    g_a, g_c = rng.uniform(0.1, 5, 2)
    alpha = np.linalg.solve(block, [g_a, g_a, g_c])
    compliance = np.linalg.inv(block)
    assert compliance[0, 0] + compliance[0, 1] > 0
    assert (alpha[0] < 0) == (c13 * g_c > c33 * g_a)
    assert (alpha[2] < 0) == (2 * c13 * g_a > (c11 + c12) * g_c)
    if alpha[0] < 0 or alpha[2] < 0:
        assert compliance[0, 2] < 0
    if np.all(compliance.sum(axis=1) > 0):
        assert alpha.sum() > 0
    a_contracts += alpha[0] < 0
    c_contracts += alpha[2] < 0
    both_contract += alpha[0] < 0 and alpha[2] < 0
assert both_contract == 0 and a_contracts > 100 and c_contracts > 100

# Sign change with temperature
cross_full = brentq(lambda t: expansion(t)[0], 30, 150, xtol=1e-4)
cross_law = brentq(lambda t: first_order(t)[0], 30, 150)
cross_debye = brentq(lambda t: first_order(t, heat=debye_heat)[0], 20, 150)
shortest = equilibrium(cross_full)[0]
assert shortest < equilibrium(cross_full - 10)[0]
assert shortest < equilibrium(cross_full + 10)[0]

# Size of neglected effects at the example temperature
debye = first_order(T0, heat=debye_heat)
softer_c33 = first_order(T0, c33=0.95 * C33)
lower_soft = first_order(T0, quanta=QUANTA * np.array([0.98, 1.0]))
density = 2 / ATOM_VOLUME                    # two free electrons per atom
fermi = hbar**2 * (3 * np.pi**2 * density) ** (2 / 3) / (2 * m_e)
electron_heat = density * np.pi**2 / 2 * k**2 * T0 / fermi * 1e-9
electron = hexagonal_law(2 / 3 * electron_heat, 2 / 3 * electron_heat)
for variant in (debye, softer_c33, lower_soft, law + electron):
    assert variant[0] < 0 < variant[1]

# Mirror case: same elastic constants, classical heat capacity, c contracts
mirror_a, mirror_c = 3.0, 1.0
mirror = np.linalg.solve(ELASTIC[:3, :3], 3 * K_DENSITY
                         * np.array([mirror_a, mirror_a, mirror_c]))
assert mirror[2] < 0 < mirror[0]

S = np.linalg.inv(ELASTIC)
PPM = 1e6
print(f"C11, C12, C13, C33, C44 = {C11:.0f}, {C12:.0f}, {C13:.0f}, {C33:.0f}, {C44:.0f} GPa")
print(f"atomic volume = {ATOM_VOLUME*1e30:.1f} A^3")
for i, name in enumerate(("soft", "hard")):
    print(f"{name}: {COUNTS[i]:.0f} per atom, {QUANTA[i]:.0f} meV, gamma_a {GAMMA_A[i]:.1f},"
          f" gamma_c {GAMMA_C[i]:.1f}, in-plane split {PLANE_SPLIT[i]:.1f}")
print(f"smallest directional gamma of any mode = {smallest_gamma:.2f}")
print(f"D = {C33*(C11+C12)-2*C13**2:.0f} GPa^2")
print(f"s11+s12 = {(S[0,0]+S[0,1])*1e3:.3f} 1/TPa")
print(f"s13 = {S[0,2]*1e3:.3f} 1/TPa, s33 = {S[2,2]*1e3:.3f} 1/TPa")
print(f"linear compressibility a, c = {S[0,:3].sum()*1e3:.3f}, {S[2,:3].sum()*1e3:.3f} 1/TPa")
print(f"a contracts if gamma_c/gamma_a > {C33/C13:.3f}")
print(f"c contracts if gamma_c/gamma_a < {2*C13/(C11+C12):.3f}")
for temp in (T0, 300.0):
    h, ra, rc = thermal_stress_rates(temp)
    print(f"{temp:.0f} K: Cv/V = {h*1e3:.4f} MPa/K, gamma_a = {ra/h:.3f},"
          f" gamma_c = {rc/h:.3f}, ratio = {rc/ra:.3f}")
print(f"Values at {T0:.0f} K, expansion in 1e-6/K:")
print(f"thermal stress rate a, c = {rate_a*1e3:.4f}, {rate_c*1e3:.4f} MPa/K")
print(f"first-order alpha_a, alpha_c = {law[0]*PPM:.3f}, {law[1]*PPM:.3f}")
print(f"full minimization alpha_a, alpha_c = {full[0]*PPM:.3f}, {full[2]*PPM:.3f}")
print(f"(s11+s12) term of alpha_a = {(S[0,0]+S[0,1])*rate_a*PPM:.3f}")
print(f"s13 term of alpha_a = {S[0,2]*rate_c*PPM:.3f}")
print(f"alpha_a with c clamped: formula {clamped_law*PPM:.3f}, full {clamped*PPM:.3f}")
print(f"elastic pull of c on a = {pull_law*law[1]*PPM:.3f}")
print(f"a strain per c strain: formula {pull_law:.4f}, full {pull:.4f}")
print(f"C13 = 0: alpha_a, alpha_c = {uncoupled[0]*PPM:.3f}, {uncoupled[2]*PPM:.3f}")
print(f"entropy slope with tension along a = {entropy_slope*PPM:.3f}")
print(f"volume expansion, full = {full[:3].sum()*PPM:.3f}")
print("T (K): alpha_a full, first order; alpha_c full, first order (1e-6/K)")
for temp in (20.0, 30.0, 50.0, 100.0, 300.0):
    f_row, l_row = expansion(temp), first_order(temp)
    print(f"{temp:.0f}: {f_row[0]*PPM:.2f}, {l_row[0]*PPM:.2f};"
          f" {f_row[2]*PPM:.2f}, {l_row[1]*PPM:.2f}")
print(f"alpha_a changes sign: full {cross_full:.1f} K, first order {cross_law:.1f} K")
print(f"a strain from 0 K to the sign change = {shortest*PPM:.1f} 1e-6")
print(f"Neglected effects at {T0:.0f} K, alpha_a and alpha_c in 1e-6/K:")
print(f"Debye bands: {debye[0]*PPM:.3f}, {debye[1]*PPM:.3f}; sign change {cross_debye:.1f} K")
print(f"C33 lower by 5%: {softer_c33[0]*PPM:.3f}, {softer_c33[1]*PPM:.3f}")
print(f"soft quantum lower by 2%: {lower_soft[0]*PPM:.3f}, {lower_soft[1]*PPM:.3f}")
print(f"free electrons add: {electron[0]*PPM:.5f}, {electron[1]*PPM:.5f}")
print(f"Mirror case gamma_a = {mirror_a:.1f}, gamma_c = {mirror_c:.1f}, Cv = 3k per atom:")
print(f"alpha_a, alpha_c = {mirror[0]*PPM:.2f}, {mirror[2]*PPM:.2f} 1e-6/K")
print(f"random stable crystals: {stable}; a contracts {a_contracts},"
      f" c contracts {c_contracts}, both {both_contract}")
print("success")
```

Output:

```
C11, C12, C13, C33, C44 = 165, 30, 50, 60, 40 GPa
atomic volume = 15.0 A^3
soft: 1 per atom, 8 meV, gamma_a 1.2, gamma_c 3.0, in-plane split 0.6
hard: 2 per atom, 20 meV, gamma_a 2.5, gamma_c 1.3, in-plane split 0.8
smallest directional gamma of any mode = 0.60
D = 6700 GPa^2
s11+s12 = 8.955 1/TPa
s13 = -7.463 1/TPa, s33 = 29.104 1/TPa
linear compressibility a, c = 1.493, 14.179 1/TPa
a contracts if gamma_c/gamma_a > 1.200
c contracts if gamma_c/gamma_a < 0.513
30 K: Cv/V = 0.4862 MPa/K, gamma_a = 1.329, gamma_c = 2.832, ratio = 2.131
300 K: Cv/V = 2.6649 MPa/K, gamma_a = 2.055, gamma_c = 1.883, ratio = 0.916
Values at 30 K, expansion in 1e-6/K:
thermal stress rate a, c = 0.6460, 1.3767 MPa/K
first-order alpha_a, alpha_c = -4.489, 30.426
full minimization alpha_a, alpha_c = -4.502, 30.508
(s11+s12) term of alpha_a = 5.785
s13 term of alpha_a = -10.274
alpha_a with c clamped: formula 3.313, full 3.314
elastic pull of c on a = -7.801
a strain per c strain: formula -0.2564, full -0.2563
C13 = 0: alpha_a, alpha_c = 3.322, 23.004
entropy slope with tension along a = -4.502
volume expansion, full = 21.505
T (K): alpha_a full, first order; alpha_c full, first order (1e-6/K)
20: -2.24, -2.24; 13.54, 13.53
30: -4.50, -4.49; 30.51, 30.43
50: -3.18, -3.16; 48.77, 48.51
100: 5.28, 5.21; 60.61, 60.11
300: 11.84, 11.59; 64.92, 64.29
alpha_a changes sign: full 66.0 K, first order 66.0 K
a strain from 0 K to the sign change = -157.6 1e-6
Neglected effects at 30 K, alpha_a and alpha_c in 1e-6/K:
Debye bands: -3.622, 32.256; sign change 61.3 K
C33 lower by 5%: -5.235, 33.337
soft quantum lower by 2%: -4.631, 31.275
free electrons add: 0.00246, 0.02333
Mirror case gamma_a = 3.0, gamma_c = 1.0, Cv = 3k per atom:
alpha_a, alpha_c = 53.58, -43.27 1e-6/K
random stable crystals: 20000; a contracts 1897, c contracts 3442, both 0
success
```
